# Why a Neutral Binary Electrolyte Need Not Obey Laplace's Equation: a program that tests the result

```python
"""
Result under test: in a neutral binary electrolyte the potential phi obeys
    div(kappa grad phi) + F z_p nu_p (D_p - D_m) lap c = 0,
not Laplace's equation, when the salt concentration c varies in space.
z_p, z_m: charge numbers; nu_p, nu_m: ions per formula unit;
D_p, D_m: cation and anion diffusivities; V_T = R T / F;
kappa = F z_p nu_p (z_p D_p - z_m D_m) c / V_T;
beta = (D_p - D_m) / (z_p D_p - z_m D_m).
The tests solve the Poisson-Nernst-Planck (PNP) equations, in which
neutrality is not imposed. They use scaled units: length L, potential V_T,
and delta2 = eps V_T / (F c_ref L^2), proportional to the squared Debye length.
The field is E = -d(phi)/dx, and current flows towards +x.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp, quad


def pnp_transient(zp, zm, Dp, Dm, delta2, current, salt0, times, n=200):
    """Finite-volume PNP; cations cross both ends, anions cross neither.
    Wall fields are zero, so the walls carry no double-layer charge."""
    h = 1.0 / n
    centres = (np.arange(n) + 0.5) * h
    nu_p = -zm

    def rhs(t, y):
        cp = y[:n]
        field = np.concatenate(([0.0], y[n:], [0.0]))
        cm = (delta2 * np.diff(field) / h - zp * cp) / zm
        inner = field[1:-1]
        flux_p = Dp * (-np.diff(cp) / h + zp * 0.5 * (cp[1:] + cp[:-1]) * inner)
        flux_m = Dm * (-np.diff(cm) / h + zm * 0.5 * (cm[1:] + cm[:-1]) * inner)
        all_p = np.concatenate(([current / zp], flux_p, [current / zp]))
        dfield = (current - zp * flux_p - zm * flux_m) / delta2
        return np.concatenate((-np.diff(all_p) / h, dfield))

    start = np.concatenate((nu_p * salt0(centres), np.zeros(n - 1)))
    sol = solve_ivp(rhs, (0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-6, atol=1e-8)
    assert sol.success
    return centres, h, sol.y[:n] / nu_p, sol.y[n:]


# ---- Test 1: 2:1 salt under a current step, unequal diffusivities ----
zp, zm, Dp, Dm, current = 2, -1, 0.5, 1.5, 3.0
nu_p = -zm
mob = zp * Dp - zm * Dm
beta = (Dp - Dm) / mob
D_salt = Dp * Dm * (zp - zm) / mob
t_plus = zp * Dp / mob
t_late = 0.05
x, h, salt, field = pnp_transient(zp, zm, Dp, Dm, 1e-4, current,
                                  np.ones_like, [1e-3, t_late])
faces = 0.5 * (x[1:] + x[:-1])
inside = (faces > 0.1) & (faces < 0.9)
slope = -(1 - t_plus) * current / (zp * nu_p * D_salt)
odd = np.arange(1, 100, 2)[:, None]
decay = np.exp(-(odd * np.pi) ** 2 * D_salt * t_late)


def salt_series(pos):
    terms = 4 / (odd * np.pi) ** 2 * np.cos(odd * np.pi * pos) * decay
    return 1 + slope * (pos - 0.5 + terms.sum(axis=0))


grad_series = slope * (1 - (4 / (odd * np.pi) * np.sin(odd * np.pi * faces)
                            * decay).sum(axis=0))
kappa_series = zp * nu_p * mob * salt_series(faces)
field_ohm = current / kappa_series
field_full = field_ohm + zp * nu_p * (Dp - Dm) * grad_series / kappa_series
mid_cells = (x > 0.1) & (x < 0.9)
err_salt = np.max(np.abs(salt[:, 1] - salt_series(x))[mid_cells])
err_full = np.max(np.abs(field[:, 1] / field_full - 1)[inside])
err_ohm = np.max(np.abs(field[:, 1] / field_ohm - 1)[inside])
assert err_salt < 2e-3
assert err_full < 5e-3
assert err_ohm > 0.05          # Ohm's law alone must fail here

# divergence form, taken from the PNP profiles themselves
c_late = salt[:, 1]
c_face = 0.5 * (c_late[1:] + c_late[:-1])
div_cE = np.diff(c_face * field[:, 1]) / h
source = beta * np.diff(c_late, 2) / h**2
core = mid_cells[1:-1]
err_div = np.max(np.abs(div_cE - source)[core]) / np.max(np.abs(source[core]))
assert err_div < 0.02

# early time: concentration still uniform in the middle, so Laplace holds
middle = (faces > 0.35) & (faces < 0.65)
err_early = np.max(np.abs(field[middle, 0] * zp * nu_p * mob / current - 1))
assert err_early < 2e-3

# ---- Test 2: equal diffusivities, where only kappa varies ----
x, h, salt, field = pnp_transient(1, -1, 1.0, 1.0, 1e-4, 2.0,
                                  np.ones_like, [t_late])
c_face = 0.5 * (salt[1:, 0] + salt[:-1, 0])
err_equal = np.max(np.abs(field[:, 0] * 2 * c_face / 2.0 - 1)[inside])
spread_equal = field[inside, 0].max() / field[inside, 0].min()
assert err_equal < 5e-3 and spread_equal > 1.1

# ---- Test 3: zero current, acid junction ----
D_H, D_Cl = 9.3e-9, 2.0e-9     # m^2/s, rough typical values
beta_acid = (D_H - D_Cl) / (D_H + D_Cl)
x, h, salt, field = pnp_transient(
    1, -1, D_H / D_Cl, 1.0, 1e-6, 0.0,
    lambda s: 0.55 - 0.45 * np.tanh((s - 0.5) / 0.05), [2e-3])
a, b = 20, 179
jump_pnp = -h * field[a:b, 0].sum()
jump_formula = -beta_acid * np.log(salt[b, 0] / salt[a, 0])
assert abs(jump_pnp / jump_formula - 1) < 5e-3


# ---- Test 4: steady plating layer, 1:1 salt, anion flux zero ----
def steady_layer(delta2, j):
    def rhs(s, y):
        cp, cm, E, phi = y
        return np.vstack((cp * E - 2 * j, -cm * E, (cp - cm) / delta2, -E))

    def ends(ya, yb):
        return np.array([ya[0] - 1, ya[1] - 1, yb[0] - yb[1], ya[3]])

    s = np.linspace(0, 1, 801)
    c = 1 - j * s
    sol = solve_bvp(rhs, ends, s, np.vstack((c, c, j / c, np.log(c))),
                    tol=1e-7, max_nodes=30000)
    assert sol.success
    return sol


j_test = 0.9
drop_errors = []
for delta2 in (2e-5, 2e-6):
    sol = steady_layer(delta2, j_test)
    drop_errors.append(abs(sol.y[3, -1] - np.log(1 - j_test)))
    cp_mid, cm_mid = sol.sol(0.5)[:2]
    charge_ratio = (cp_mid - cm_mid) / (delta2 * (j_test / (1 - j_test / 2))**2)
    assert abs(charge_ratio - 1) < 0.02
error_ratio = drop_errors[0] / drop_errors[1]
assert drop_errors[1] < 2e-3
assert 7 < error_ratio < 13    # error proportional to squared Debye length

# ---- Worked example: silver nitrate, rough typical parameters ----
F, R = const.value("Faraday constant"), const.R
T = 298.15
V_T = R * T / F
D_Ag, D_NO3 = 1.65e-9, 1.90e-9    # m^2/s
c_bulk, layer = 100.0, 100e-6     # mol/m^3, m
eps = 78.0 * const.epsilon_0
beta_Ag = (D_Ag - D_NO3) / (D_Ag + D_NO3)
D_AgNO3 = 2 * D_Ag * D_NO3 / (D_Ag + D_NO3)
i_lim = 2 * F * D_Ag * c_bulk / layer


def kappa(c):
    return F * (D_Ag + D_NO3) * c / V_T


def potential_drops(j):
    """Total, ohmic, diffusion and bulk-conductivity drops, in volts."""
    i, grad = j * i_lim, -j * c_bulk / layer
    conc = lambda s: c_bulk * (1 - j * s)
    ohmic = layer * quad(lambda s: i / kappa(conc(s)), 0, 1)[0]
    diffusion = layer * quad(
        lambda s: F * (D_Ag - D_NO3) * grad / kappa(conc(s)), 0, 1)[0]
    total = -V_T * np.log(1 - j)
    assert abs((ohmic + diffusion) / total - 1) < 1e-8
    return total, ohmic, diffusion, i * layer / kappa(c_bulk)


print("INPUTS (rough typical values)")
print(f"temperature {T:.2f} K; V_T = {V_T*1e3:.2f} mV")
print(f"D(Ag+) = {D_Ag*1e4:.2e}, D(NO3-) = {D_NO3*1e4:.2e} cm2/s")
print(f"bulk salt {c_bulk/1e3:.2f} mol/L; layer {layer*1e6:.0f} um; "
      f"relative permittivity {eps/const.epsilon_0:.0f}")
print("SILVER PLATING LAYER")
print(f"beta = {beta_Ag:.4f}; salt diffusivity = {D_AgNO3*1e4:.3e} cm2/s")
print(f"diffusion time layer^2/D = {layer**2/D_AgNO3:.2f} s")
print(f"limiting current = {i_lim/10:.2f} mA/cm2")
for j in (0.1, 0.5, 0.9):
    tot, ohm, dif, lap = potential_drops(j)
    print(f"i/i_lim {j:.1f}: true drop {tot*1e3:.2f} mV = ohmic {ohm*1e3:.2f}"
          f" + diffusion {dif*1e3:.2f}; Laplace {lap*1e3:.2f} mV")
small = potential_drops(1e-4)
low_ratio = small[0] / small[3]
assert abs(low_ratio - (D_Ag + D_NO3) / (2 * D_Ag)) < 1e-3
print(f"true/Laplace drop: {low_ratio:.3f} at low current, "
      f"{tot/lap:.3f} at i/i_lim 0.9")
j = 0.9
i_work = j * i_lim
c_surf = c_bulk * (1 - j)
grad = j * c_bulk / layer
print(f"at i/i_lim 0.9: current {i_work/10:.2f} mA/cm2, "
      f"surface salt {c_surf/1e3:.3f} mol/L")
print(f"conductivity: bulk {kappa(c_bulk)*10:.2f}, "
      f"surface {kappa(c_surf)*10:.2f} mS/cm")
print(f"field: bulk edge {V_T*grad/c_bulk/100:.2f}, "
      f"surface {V_T*grad/c_surf/100:.2f} V/cm")

print("ACID DILUTION AT ZERO CURRENT (HCl, 0.1 to 0.01 mol/L)")
acid_jump = beta_acid * V_T * np.log(10)
print(f"D(H+) = {D_H*1e4:.1e}, D(Cl-) = {D_Cl*1e4:.1e} cm2/s; "
      f"beta = {beta_acid:.3f}")
print(f"dilute side minus concentrated side = {acid_jump*1e3:+.1f} mV")

print("NEGLECTED EFFECTS (silver case at i/i_lim 0.9)")
charge = eps * V_T * (grad / c_surf)**2
print(f"charge density at surface = {charge:.3f} C/m3; "
      f"divided by F c: {charge/(F*c_surf):.1e}")
debye = np.sqrt(eps * V_T / (2 * F * c_surf))
print(f"Debye length at surface salt level = {debye*1e9:.2f} nm")


def ln_gamma(c):               # Davies equation, 1:1 salt, c in mol/m^3
    ionic = c / 1000
    root = np.sqrt(ionic)
    return -0.51 * np.log(10) * (root / (1 + root) - 0.3 * ionic)


shift = ln_gamma(c_bulk) - ln_gamma(c_surf)
print(f"activity (Davies, equal ion coefficients, same end salt levels): "
      f"drop {tot*1e3:.1f} -> {(tot + V_T*shift)*1e3:.1f} mV")
# integral of c d(ln gamma), by parts
act = (c_bulk * ln_gamma(c_bulk) - c_surf * ln_gamma(c_surf)
       - quad(ln_gamma, c_surf, c_bulk)[0])
print(f"  current for those salt levels changes by "
      f"{100*act/(c_bulk-c_surf):.1f} %")
print(f"  acid junction with the same correction = "
      f"{beta_acid*V_T*(np.log(10)+shift)*1e3:.1f} mV")
molar0 = F * (D_Ag + D_NO3) / V_T * 1e4        # S cm^2/mol
for c in (c_bulk, c_surf):
    root = np.sqrt(c / 1000)
    loss = (60.2 + 0.229 * molar0) * root / (1 + root) / molar0
    print(f"conductivity loss by ion drag (Onsager, damped) at "
          f"{c/1000:.2f} mol/L = {100*loss:.0f} %")
c_H = 1e-5 * 1000 * np.exp(tot / V_T)          # bulk pH 5, no H+ flux
print(f"trace acid (bulk pH 5, H+ not discharged): share of surface "
      f"conductivity = {100*D_H*c_H/((D_Ag+D_NO3)*c_surf):.1f} %")
heat = i_work * tot * layer / 0.6              # water, 0.6 W/(m K)
print(f"Joule heating, upper estimate = {heat*1e3:.1f} mK")
drho = 0.14 * (c_bulk - c_surf)                # rough 0.14 kg per mol
speed = drho * const.g * layer**2 / (12 * 1e-3)
print(f"vertical cathode: buoyant speed ~ {speed*1e3:.2f} mm/s, "
      f"path in one diffusion time ~ {speed*layer**2/D_AgNO3*1e3:.1f} mm")

print("TESTS AGAINST PNP (neutrality not imposed)")
print(f"2:1 salt, field error: full law {100*err_full:.3f} %, "
      f"Ohm's law alone {100*err_ohm:.1f} %")
print(f"divergence balance error = {100*err_div:.2f} %; "
      f"early Laplace error = {100*err_early:.3f} %")
print(f"equal diffusivities: Ohm error {100*err_equal:.3f} %, "
      f"field max/min {spread_equal:.2f}")
print(f"zero-current jump: PNP {jump_pnp:.4f}, "
      f"formula {jump_formula:.4f} (units of V_T)")
print(f"steady layer: drop errors {drop_errors[0]:.1e}, {drop_errors[1]:.1e}"
      f" V_T; ratio {error_ratio:.1f} for tenfold delta2")
print("OK")
```

It prints:

```
INPUTS (rough typical values)
temperature 298.15 K; V_T = 25.69 mV
D(Ag+) = 1.65e-05, D(NO3-) = 1.90e-05 cm2/s
bulk salt 0.10 mol/L; layer 100 um; relative permittivity 78
SILVER PLATING LAYER
beta = -0.0704; salt diffusivity = 1.766e-05 cm2/s
diffusion time layer^2/D = 5.66 s
limiting current = 31.84 mA/cm2
i/i_lim 0.1: true drop 2.71 mV = ohmic 2.52 + diffusion 0.19; Laplace 2.39 mV
i/i_lim 0.5: true drop 17.81 mV = ohmic 16.55 + diffusion 1.25; Laplace 11.94 mV
i/i_lim 0.9: true drop 59.16 mV = ohmic 54.99 + diffusion 4.17; Laplace 21.49 mV
true/Laplace drop: 1.076 at low current, 2.752 at i/i_lim 0.9
at i/i_lim 0.9: current 28.66 mA/cm2, surface salt 0.010 mol/L
conductivity: bulk 13.33, surface 1.33 mS/cm
field: bulk edge 2.31, surface 23.12 V/cm
ACID DILUTION AT ZERO CURRENT (HCl, 0.1 to 0.01 mol/L)
D(H+) = 9.3e-05, D(Cl-) = 2.0e-05 cm2/s; beta = 0.646
dilute side minus concentrated side = +38.2 mV
NEGLECTED EFFECTS (silver case at i/i_lim 0.9)
charge density at surface = 0.144 C/m3; divided by F c: 1.5e-07
Debye length at surface salt level = 3.03 nm
activity (Davies, equal ion coefficients, same end salt levels): drop 59.2 -> 55.5 mV
  current for those salt levels changes by -6.7 %
  acid junction with the same correction = 35.8 mV
conductivity loss by ion drag (Onsager, damped) at 0.10 mol/L = 16 %
conductivity loss by ion drag (Onsager, damped) at 0.01 mol/L = 6 %
trace acid (bulk pH 5, H+ not discharged): share of surface conductivity = 2.6 %
Joule heating, upper estimate = 2.8 mK
vertical cathode: buoyant speed ~ 0.10 mm/s, path in one diffusion time ~ 0.6 mm
TESTS AGAINST PNP (neutrality not imposed)
2:1 salt, field error: full law 0.005 %, Ohm's law alone 49.4 %
divergence balance error = 0.13 %; early Laplace error = 0.000 %
equal diffusivities: Ohm error 0.016 %, field max/min 1.39
zero-current jump: PNP 1.4871, formula 1.4874 (units of V_T)
steady layer: drop errors 3.4e-03, 3.8e-04 V_T; ratio 8.9 for tenfold delta2
OK
```
